# The oxide field beneath a ferroelectric gate: size, scaling and consequences: verification in Python

```python
"""Oxide field needed to balance ferroelectric polarization in a gate stack.

Result under test: e_ox*E_ox = P + s + e_f*E_f, so P = 20 uC/cm2 with no
trapped charge s and no ferroelectric field E_f needs about 58 MV/cm in SiO2.
An oxide limited to about 10 MV/cm then requires trapped charge or a small
net polarization. Positive direction: gate -> ferroelectric -> SiO2 -> Si.
Units: field MV/cm, charge uC/cm2, length nm, voltage V, energy eV.
V is the voltage across the two insulators only.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.stats import norm

# Rough parameters of a ferroelectric hafnium-oxide transistor
P_S = 20.0
K_F, K_OX = 30.0, 3.9
T_F, T_OX = 8.0, 1.0
E_C, E_B = 1.0, 10.0
BARRIER, MASS_OX, ATTEMPT = 3.1, 0.42, 1.0e13
MASS_SI, PULSE_NS = 0.19, 1000.0

EPS0 = const.epsilon_0 * 1e8 * 100     # uC/cm2 per MV/cm
EPS_F, EPS_OX = K_F * EPS0, K_OX * EPS0
PER_CM2 = 1e-6 / const.e               # electrons/cm2 per uC/cm2


def layer_fields(pol, trapped, volts):
    """Derived fields (ferroelectric, oxide) in MV/cm."""
    e_ox = (pol + trapped + EPS_F * 10 * volts / T_F) / (
        EPS_OX + EPS_F * T_OX / T_F)
    return (10 * volts - e_ox * T_OX) / T_F, e_ox


# ---- One-dimensional Poisson equation from div D = free charge ----
H = 0.1
N_F, N_OX = round(T_F / H), round(T_OX / H)
LINK_K = np.r_[np.full(N_F, K_F), np.full(N_OX, K_OX)]
Z_MATRIX = diags([-LINK_K[1:-1], LINK_K[:-1] + LINK_K[1:], -LINK_K[1:-1]],
                 [-1, 0, 1], format="csc")


def poisson_fields(pol, trapped, volts):
    link_pol = np.r_[np.full(N_F, pol), np.zeros(N_OX)]
    free = np.zeros(N_F + N_OX - 1)
    free[N_F - 1] = trapped
    rhs = H * (free - np.diff(link_pol)) / EPS0
    rhs[0] += LINK_K[0] * 10 * volts
    phi = np.r_[10 * volts, spsolve(Z_MATRIX, rhs), 0.0]
    field = -np.diff(phi) / H
    return field[N_F // 2], field[N_F + N_OX // 2]


headline = P_S / EPS_OX
headline_volts = 0.1 * headline * T_OX
assert np.allclose(poisson_fields(P_S, 0, headline_volts),
                   (0, headline), atol=1e-6)
for case in [(20, 0, 0), (20, -13, 1.7), (-7, 4, -2.3)]:
    assert np.allclose(poisson_fields(*case), layer_fields(*case), atol=1e-6)
short_f, short_ox = layer_fields(P_S, 0, 0)
assert short_f < -E_C and short_ox > E_B

# ---- Limits on switching and on trapped charge ----
cap_zero_field = EPS_OX * E_B
cap_write = EPS_OX * E_B - EPS_F * E_C
up_fraction = (1 + cap_write / P_S) / 2
write_field_full = (P_S + EPS_F * E_C) / EPS_OX
trap_write = P_S + EPS_F * E_C - EPS_OX * E_B
retained_untrapped = E_C * (EPS_F + EPS_OX * T_F / T_OX)
trap_retain = P_S - retained_untrapped
write_volts = 0.1 * (E_C * T_F + E_B * T_OX)
assert np.allclose(poisson_fields(P_S, -trap_write, write_volts),
                   (E_C, E_B), atol=1e-6)


def relax(state, coercive, volts, trapped=0.0):
    """Flip the most unstable unit until every unit is stable."""
    while True:
        e_f, e_ox = layer_fields(P_S * state.mean(), trapped, volts)
        drive = -state * e_f - coercive
        worst = np.argmax(drive)
        if drive[worst] <= 1e-12:
            return P_S * state.mean(), e_ox
        state[worst] *= -1


def write_until_limit(coercive):
    """Start fully down, relax at 0 V, ramp until the oxide limit."""
    state = -np.ones(coercive.size)
    start, e_ox = relax(state, coercive, 0.0)
    volts, pol = 0.0, start
    while e_ox < E_B:
        volts += 0.002
        pol, e_ox = relax(state, coercive, volts)
    return start, pol, volts


UNITS = 2000
equal = np.full(UNITS, E_C)
sim_start, sim_write, sim_volts = write_until_limit(equal)
assert abs(sim_start + retained_untrapped) < 0.05
assert abs(sim_write - cap_write) < 0.05
assert abs(sim_volts - write_volts) < 0.01
SPREAD = 0.3
quantiles = (np.arange(UNITS) + 0.5) / UNITS
varied = np.maximum(norm.ppf(quantiles, E_C, SPREAD), 0.05)
_, spread_write, _ = write_until_limit(varied)
assert spread_write < cap_zero_field
held, _ = relax(np.ones(UNITS), equal, 0.0, -(trap_retain + 0.1))
lost, _ = relax(np.ones(UNITS), equal, 0.0, -(trap_retain - 0.1))
assert held == P_S and lost < P_S


# ---- Equal up/down stripes at 0 V: interface potential ----
# Silicon is taken as an ideal conductor; weaker screening by the silicon
# lowers the oxide fields of narrow stripes.
def stripe_potential(width, x=0.0):
    """Potential in MV/cm*nm at distance x from a domain centre."""
    n = np.arange(1, 4001, 2)
    k = n * np.pi / width
    amplitude = 4 * P_S / (np.pi * n) * np.sin(n * np.pi / 2)
    stiffness = k * (EPS_F / np.tanh(k * T_F) + EPS_OX / np.tanh(k * T_OX))
    return np.sum(amplitude * np.cos(k * x) / stiffness)


def stripe_poisson(width):
    """Two-dimensional finite-volume potential in the cell at x = H/2."""
    nx = round(width / 2 / H)
    diagonal = np.full(nx, 2.0)
    diagonal[0], diagonal[-1] = 1.0, 3.0   # mirror plane, zero at wall
    lateral = diags([-np.ones(nx - 1), diagonal, -np.ones(nx - 1)],
                    [-1, 0, 1])
    node_k = (LINK_K[:-1] + LINK_K[1:]) / 2
    matrix = kron(diags(node_k), lateral) + kron(Z_MATRIX, identity(nx))
    rhs = np.zeros((N_F + N_OX - 1, nx))
    rhs[N_F - 1] = P_S * H / EPS0
    return spsolve(matrix.tocsc(), rhs.ravel()).reshape(rhs.shape)[N_F - 1, 0]


for width in (4.0, 10.0):
    assert abs(stripe_poisson(width) / stripe_potential(width, H / 2) - 1) < 0.01
assert abs(stripe_potential(300.0) / T_OX / short_ox - 1) < 0.01
max_width = brentq(lambda w: stripe_potential(w) / T_F - E_C, 0.5, 20)


# ---- Tunnelling through the tilted oxide barrier (WKB) ----
def wkb_exponent(field):
    slope = field * 1e8 * const.e
    top = BARRIER * const.e
    end = max(top - slope * T_OX * 1e-9, 0.0)
    factor = 4 * np.sqrt(2 * MASS_OX * const.m_e) / (3 * const.hbar * slope)
    return factor * (top**1.5 - end**1.5)


def wkb_quadrature(field):
    length = min(T_OX, 10 * BARRIER / field)

    def kappa(x):
        energy = max(BARRIER - 0.1 * field * x, 0.0) * const.e
        return np.sqrt(2 * MASS_OX * const.m_e * energy) / const.hbar * 1e-9
    return 2 * quad(kappa, 0, length)[0]


for field in (E_B, headline):
    assert abs(wkb_exponent(field) / wkb_quadrature(field) - 1) < 1e-5
transmission = np.exp(-wkb_exponent(E_B))
current = EPS_OX * E_B * ATTEMPT * transmission * 1e-6   # A/cm2
supply_ns = trap_write * 1e-6 / current * 1e9
assert supply_ns < PULSE_NS

# ---- Silicon electron degeneracy: two valleys, two spins, one subband ----
density = P_S * PER_CM2 * 1e-14         # per nm2
k_fermi = np.sqrt(np.pi * density)
fermi = (const.hbar * k_fermi * 1e9)**2 / (
    2 * MASS_SI * const.m_e * const.e)
BOX = 200.0
grid = 2 * np.pi / BOX * np.arange(-100, 101)
count = 4 * np.sum(grid[:, None]**2 + grid[None, :]**2 < k_fermi**2)
assert abs(count / BOX**2 / density - 1) < 0.01
thermal = const.k * 300 / const.e


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input polarization P_s", P_S, "uC/cm2", 1)
show("Input ferroelectric thickness", T_F, "nm", 1)
show("Input oxide thickness", T_OX, "nm", 1)
show("Input ferroelectric relative permittivity", K_F, "", 1)
show("Input oxide relative permittivity", K_OX, "", 1)
show("Input coercive field", E_C, "MV/cm", 1)
show("Input oxide field limit", E_B, "MV/cm", 1)
show("Oxide field for P_s, no traps, E_f=0", headline, "MV/cm")
au_field = const.physical_constants["atomic unit of electric field"][0]
show("Same field", headline * 1e8 / au_field, "atomic units", 5)
show("Ratio to oxide limit", headline / E_B, "")
show("Oxide voltage at that field", headline_volts, "V")
print(f"Electron density matching P_s: {P_S * PER_CM2:.3e} per cm2")
show("Oxide field for full P_s with E_f=E_c", write_field_full, "MV/cm")
show("At V=0, full P_s, no traps: oxide field", short_ox, "MV/cm")
show("At V=0, full P_s, no traps: ferroelectric field", short_f, "MV/cm")
for limit in (10, 15, 20):
    show(f"Charge balanced by oxide at {limit} MV/cm",
         EPS_OX * limit, "uC/cm2")
show("Relative permittivity needed for P_s at oxide limit",
     P_S / (EPS0 * E_B), "", 1)
show("Background displacement e_f*E_c", EPS_F * E_C, "uC/cm2")
show("Net P at oxide limit while switching, formula", cap_write, "uC/cm2")
show("Net P at oxide limit while switching, simulation", sim_write, "uC/cm2")
show("Up-domain fraction there", 100 * up_fraction, "%", 1)
show("Stack voltage there", write_volts, "V")
show("Assumed coercive-field standard deviation", SPREAD, "MV/cm")
show("Net P with that spread, simulation", spread_write, "uC/cm2")
show("Trapped charge magnitude for full P_s at write", trap_write, "uC/cm2")
print(f"Same in electrons: {trap_write * PER_CM2:.3e} per cm2")
show("Largest P retained at V=0 without traps", retained_untrapped, "uC/cm2")
show("Trapped charge magnitude to retain P_s at V=0", trap_retain, "uC/cm2")
print(f"Same in electrons: {trap_retain * PER_CM2:.3e} per cm2")
for width in (2, 5, 10, 20):
    potential = stripe_potential(width)
    print(f"Stripe width {width} nm, mean field magnitudes at centre: "
          f"oxide {potential / T_OX:.2f}, "
          f"ferroelectric {potential / T_F:.2f} MV/cm")
show("Stripe width where mean ferroelectric field is E_c", max_width, "nm")
show("Mean oxide field at that width",
     stripe_potential(max_width) / T_OX, "MV/cm")
show("Input tunnel barrier", BARRIER, "eV", 1)
show("Input oxide tunnelling mass", MASS_OX, "electron masses")
print(f"Input attempt rate: {ATTEMPT:.1e} per s")
show("WKB exponent at oxide limit", wkb_exponent(E_B), "")
print(f"WKB transmission at oxide limit: {transmission:.2e}")
show("WKB exponent at headline field", wkb_exponent(headline), "")
print(f"Estimated current at oxide limit: {current:.1e} A/cm2")
show("Estimated time to supply write trapped charge", supply_ns, "ns", 0)
show("Input write pulse", PULSE_NS, "ns", 0)
show("Input silicon in-plane mass", MASS_SI, "electron masses")
show("Single-subband Fermi energy for P_s", fermi, "eV")
show("Thermal energy at 300 K", thermal, "eV", 4)
print("OK")
```

It prints:

```
Input polarization P_s: 20.0 uC/cm2
Input ferroelectric thickness: 8.0 nm
Input oxide thickness: 1.0 nm
Input ferroelectric relative permittivity: 30.0
Input oxide relative permittivity: 3.9
Input coercive field: 1.0 MV/cm
Input oxide field limit: 10.0 MV/cm
Oxide field for P_s, no traps, E_f=0: 57.92 MV/cm
Same field: 0.01126 atomic units
Ratio to oxide limit: 5.79
Oxide voltage at that field: 5.79 V
Electron density matching P_s: 1.248e+14 per cm2
Oxide field for full P_s with E_f=E_c: 65.61 MV/cm
At V=0, full P_s, no traps: oxide field: 29.53 MV/cm
At V=0, full P_s, no traps: ferroelectric field: -3.69 MV/cm
Charge balanced by oxide at 10 MV/cm: 3.45 uC/cm2
Charge balanced by oxide at 15 MV/cm: 5.18 uC/cm2
Charge balanced by oxide at 20 MV/cm: 6.91 uC/cm2
Relative permittivity needed for P_s at oxide limit: 22.6
Background displacement e_f*E_c: 2.66 uC/cm2
Net P at oxide limit while switching, formula: 0.80 uC/cm2
Net P at oxide limit while switching, simulation: 0.80 uC/cm2
Up-domain fraction there: 52.0 %
Stack voltage there: 1.80 V
Assumed coercive-field standard deviation: 0.30 MV/cm
Net P with that spread, simulation: 0.76 uC/cm2
Trapped charge magnitude for full P_s at write: 19.20 uC/cm2
Same in electrons: 1.199e+14 per cm2
Largest P retained at V=0 without traps: 5.42 uC/cm2
Trapped charge magnitude to retain P_s at V=0: 14.58 uC/cm2
Same in electrons: 9.101e+13 per cm2
Stripe width 2 nm, mean field magnitudes at centre: oxide 4.89, ferroelectric 0.61 MV/cm
Stripe width 5 nm, mean field magnitudes at centre: oxide 11.24, ferroelectric 1.41 MV/cm
Stripe width 10 nm, mean field magnitudes at centre: oxide 19.02, ferroelectric 2.38 MV/cm
Stripe width 20 nm, mean field magnitudes at centre: oxide 26.49, ferroelectric 3.31 MV/cm
Stripe width where mean ferroelectric field is E_c: 3.38 nm
Mean oxide field at that width: 8.00 MV/cm
Input tunnel barrier: 3.1 eV
Input oxide tunnelling mass: 0.42 electron masses
Input attempt rate: 1.0e+13 per s
WKB exponent at oxide limit: 10.69
WKB transmission at oxide limit: 2.28e-05
WKB exponent at headline field: 4.17
Estimated current at oxide limit: 7.9e+02 A/cm2
Estimated time to supply write trapped charge: 24 ns
Input write pulse: 1000 ns
Input silicon in-plane mass: 0.19 electron masses
Single-subband Fermi energy for P_s: 0.79 eV
Thermal energy at 300 K: 0.0259 eV
OK
```
